# Weibull Statistics of the First Hard Breakdown in Thin Oxides: verification in Python

```python
# Result under test: breakdown events form a Poisson process with mean
# H(t) = (t/eta)**beta, and each event is independently hard with probability p.
# The first hard event is then Weibull with the same slope beta and with
# characteristic life eta_h = eta * p**(-1/beta).
# Symbols: eta, eta_h in s; beta, p without unit; a soft event is one not hard.
# The example has rough values typical of a thin SiO2 gate oxide under stress.
import numpy as np
from scipy import constants, integrate, optimize, special, stats

rng = np.random.default_rng(20240611)
beta, eta, p = 1.4, 1000.0, 0.1
thickness_nm, voltage, temperature = 2.4, 3.3, 398.0
area_cm2, cell_nm = 1e-6, 1.0
voltage_power, series_ohm, spot_current = 40.0, 100.0, 1e-5
tunnel_density = 30.0            # A/cm2, rough
activation_ev = 0.6              # eV, rough
thickness_sd, nm_per_decade = 0.02, 0.2
growth_time = 1e5                # s, middle value of the scan below
drift_power = 0.2
factor = p ** (-1 / beta)
eta_h = eta * factor


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def weibull_fit(times):
    """Maximum-likelihood slope and characteristic life."""
    x = times / times.mean()
    logs = np.log(x)

    def score(b):
        w = x ** b
        return (w * logs).sum() / w.sum() - 1 / b - logs.mean()

    b = optimize.brentq(score, 0.3, 6.0)
    return b, times.mean() * np.mean(x ** b) ** (1 / b)


# Deterministic test: average the k-th event law over the geometric index
# of the first hard event, then read slope and life from the resulting curve.
def mixture_cdf(t, b, scale, prob):
    k = np.arange(1, 3001)
    weights = prob * (1 - prob) ** (k - 1)
    return np.sum(weights * special.gammainc(k, (t / scale) ** b))


for b in (0.8, 1.4, 3.0):
    for prob in (0.02, 0.1, 0.8):
        life = optimize.brentq(
            lambda t: mixture_cdf(t, b, 1.0, prob) - (1 - np.exp(-1)),
            0.1, 200.0, xtol=1e-11)
        assert abs(life / prob ** (-1 / b) - 1) < 1e-7
        ordinates = [np.log(-np.log1p(-mixture_cdf(t, b, 1.0, prob)))
                     for t in (0.3 * life, 1.2 * life)]
        assert abs((ordinates[1] - ordinates[0]) / np.log(4.0) - b) < 1e-7

# Finite number of cells: explicit binomial sum against the Poisson limit.
for cells in (500, 2000):
    n = np.arange(cells + 1)
    mean_events = 1 / p
    survival = np.sum(stats.binom.pmf(n, cells, mean_events / cells)
                      * (1 - p) ** n)
    excess = -np.log(survival) - p * mean_events
    assert abs(excess * 2 * cells - 1) < 0.01

# Direct simulation, event after event, until each device has a hard event.
devices = 200000
root = np.sqrt(devices)
window = 2 * eta
drop = spot_current * series_ohm
hard_time = np.zeros(devices)
dropped_time = np.zeros(devices)     # includes the series voltage drop
spot_time = np.zeros(devices)        # integral of soft-spot number over time
renewed_time = np.zeros(devices)     # oxide reset to fresh by each soft event
grown_time = np.full(devices, np.inf)
soft_count = np.zeros(devices, dtype=int)
window_count = np.zeros(devices, dtype=int)
first_time, first_hard_fraction = None, None
alive = np.arange(devices)
while alive.size:
    old = hard_time[alive]
    new = eta * ((old / eta) ** beta
                 + rng.exponential(size=alive.size)) ** (1 / beta)
    spots = soft_count[alive]
    spot_time[alive] += spots * (new - old)
    dropped_time[alive] += ((new - old)
                            * (1 - spots * drop / voltage) ** -voltage_power)
    renewed_time[alive] += eta * rng.weibull(beta, alive.size)
    hard_time[alive] = new
    soft = rng.random(alive.size) >= p
    if first_time is None:
        first_time = new.copy()
        first_hard_fraction = 1 - soft.mean()
    alive = alive[soft]
    soft_count[alive] += 1
    window_count[alive] += hard_time[alive] < window
    grown = hard_time[alive] + growth_time * rng.exponential(size=alive.size)
    grown_time[alive] = np.minimum(grown_time[alive], grown)

slope_first, life_first = weibull_fit(first_time)
slope_hard, life_hard = weibull_fit(hard_time)
# Tolerances are five standard errors of the maximum-likelihood fit.
for slope, life, target in ((slope_first, life_first, eta),
                            (slope_hard, life_hard, eta_h)):
    assert abs(slope / beta - 1) < 5 * 0.78 / root
    assert abs(np.log(life / target)) < 5 * 1.053 / (beta * root)
distance = stats.kstest(
    hard_time, lambda t: 1 - np.exp(-(t / eta_h) ** beta)).statistic
assert distance < 2.2 / root
assert abs(soft_count.mean() - (1 - p) / p) < 5 * np.sqrt(1 - p) / p / root

# Soft spots on devices still free of hard failure: Poisson, mean (1-p)H.
survivors = window_count[hard_time > window]
soft_mean = (1 - p) * (window / eta) ** beta
assert abs(survivors.mean() - soft_mean) < 0.02
assert abs(survivors.var() - soft_mean) < 0.06

# Two other event models, for which the result must fail over the whole
# distribution; both still approach it at early times, t << eta.
assert abs(first_hard_fraction - p) < 5 * np.sqrt(p * (1 - p)) / root
renewal_ratio = renewed_time.mean() / first_time.mean()
assert abs(renewal_ratio * p - 1) < 0.02
slope_renewed, _ = weibull_fit(renewed_time)
assert slope_renewed < 1.2


# Hard probability drifting as a power of time.
def drift_hazard(t):
    def rate(s):
        return (p * (s / eta_h) ** drift_power
                * beta / eta * (s / eta) ** (beta - 1))
    return integrate.quad(rate, 0, t, epsabs=1e-11, epsrel=1e-10)[0]


drift_life = optimize.brentq(lambda t: drift_hazard(t) - 1, eta, 5 * eta_h)
drift_slope = np.log(drift_hazard(2 * eta_h) / drift_hazard(eta_h)) / np.log(2)
drift_formula = eta_h * (1 + drift_power / beta) ** (1 / (beta + drift_power))
assert abs(drift_slope - beta - drift_power) < 1e-6
assert abs(drift_life / drift_formula - 1) < 1e-6

# Series voltage drop caused by soft spots.
first_order = voltage_power * drop / voltage * (1 - p) / (p * beta)
linear_sample = voltage_power * drop / voltage * spot_time.mean()
assert abs(linear_sample / hard_time.mean() / first_order - 1) < 0.03
full_gain = dropped_time.mean() / hard_time.mean() - 1
assert 1 < full_gain * hard_time.mean() / linear_sample < 1.3
slope_dropped, life_dropped = weibull_fit(dropped_time)


# Soft spots that turn hard after an exponential delay of mean tau.
def growth_hazard(t, tau):
    def rate(s):
        return (beta / eta * (s / eta) ** (beta - 1)
                * -np.expm1(-(t - s) / tau))
    extra = integrate.quad(rate, 0, t, epsabs=1e-11, epsrel=1e-10)[0]
    return p * (t / eta) ** beta + (1 - p) * extra


observed = np.mean(np.minimum(hard_time, grown_time) > eta_h)
expected = np.exp(-growth_hazard(eta_h, growth_time))
assert abs(observed - expected) < 0.006

# Device-to-device thickness spread as a lognormal factor on life.
sigma = np.log(10) * thickness_sd / nm_per_decade
spread_hard = hard_time * np.exp(sigma * rng.standard_normal(devices))
spread_first = first_time * np.exp(sigma * rng.standard_normal(devices))
log_sd = np.sqrt(np.pi ** 2 / (6 * beta ** 2) + sigma ** 2)
assert abs(np.log(spread_hard).std() / log_sd - 1) < 0.015
median_ratio = np.median(spread_hard) / np.median(spread_first)
assert abs(median_ratio / factor - 1) < 0.02
spread_slope = np.pi / np.sqrt(6) / log_sd

cell_number = area_cm2 * 1e14 / cell_nm ** 2
tunnel_drop = tunnel_density * area_cm2 * series_ohm
tunnel_gain = (1 - tunnel_drop / voltage) ** -voltage_power - 1
k_ev = constants.k / constants.e
heat_loss = 1 - np.exp(activation_ev / k_ev
                       * (1 / (temperature + 1) - 1 / temperature))

show("Oxide thickness", thickness_nm, "nm")
show("Stress voltage", voltage, "V")
show("Nominal field, voltage/thickness", voltage / thickness_nm * 10, "MV/cm")
show("Temperature", temperature, "K")
show("Area", area_cm2, "cm2")
show("Weibull slope beta", beta)
show("First-event characteristic life eta", eta, "s")
show("Hard probability p", p)
show("Life factor p^(-1/beta)", factor)
show("First-hard characteristic life eta_h", eta_h, "s")
show("The same life", eta_h / 3600, "h")
show("Downward shift of Weibull line, |ln p|", -np.log(p))
for q in (0.0001, 0.01):
    reduced = (-np.log1p(-q)) ** (1 / beta)
    print(f"Time to {100*q:g} % failed, first event / first hard: "
          f"{eta*reduced:.4g} / {eta_h*reduced:.4g} s")
show("Mean soft events before first hard", (1 - p) / p)
show("Simulated devices", devices, "", "d")
show("Simulated soft events before first hard", soft_count.mean())
show("Fitted slope, first event", slope_first)
show("Fitted slope, first hard", slope_hard)
show("Fitted life, first event", life_first, "s")
show("Fitted life, first hard", life_hard, "s")
show("Time at which soft spots are counted", window, "s")
show("Soft spots on survivors, formula", soft_mean)
show("Soft spots on survivors, simulated", survivors.mean())
show("One event only: simulated final hard fraction", first_hard_fraction)
show("Reset oxide: simulated mean-life ratio", renewal_ratio)
show("Reset oxide: fitted slope", slope_renewed)
show("Drift power d of hard probability", drift_power)
show("Drift: slope", drift_slope)
show("Drift: characteristic life", drift_life, "s")
show("Number of cells of 1 nm2", cell_number)
show("Finite-cell addition to -ln S at eta_h", 1 / (2 * cell_number))
show("Voltage power n of life", voltage_power)
show("Series resistance", series_ohm, "ohm")
show("Current per soft spot", spot_current * 1e6, "uA")
show("Voltage drop per soft spot", drop * 1e3, "mV")
show("Soft-spot drop: mean-life gain, first order", 100 * first_order, "%")
show("Soft-spot drop: mean-life gain, simulated", 100 * full_gain, "%")
show("Soft-spot drop: fitted slope", slope_dropped)
show("Soft-spot drop: fitted characteristic life", life_dropped, "s")
for tau in (1e4, growth_time, 1e6):
    life = optimize.brentq(lambda t: growth_hazard(t, tau) - 1, 100, eta_h)
    local = np.log(growth_hazard(1.01 * life, tau)
                   / growth_hazard(life / 1.01, tau)) / (2 * np.log(1.01))
    print(f"Growth delay {tau:.0e} s: life {life:.4g} s, "
          f"local slope {local:.3f}")
show("Survival at eta_h, delay 1e5 s, formula", expected)
show("Survival at eta_h, delay 1e5 s, simulated", observed)
show("Thickness spread between devices", thickness_sd, "nm")
show("Thickness change per decade of life", nm_per_decade, "nm")
show("Thickness spread: sigma of ln life", sigma)
show("Thickness spread: apparent slope from log variance", spread_slope)
show("Thickness spread: simulated median ratio", median_ratio)
show("Tunnelling current density", tunnel_density, "A/cm2")
show("Tunnelling: constant voltage drop", tunnel_drop * 1e3, "mV")
show("Tunnelling: common life gain", 100 * tunnel_gain, "%")
show("Activation energy of life", activation_ev, "eV")
show("Life loss for 1 K warmer oxide", 100 * heat_loss, "%")
print("tests ok")
```

Printed output:

```
Oxide thickness: 2.4 nm
Stress voltage: 3.3 V
Nominal field, voltage/thickness: 13.75 MV/cm
Temperature: 398 K
Area: 1e-06 cm2
Weibull slope beta: 1.4
First-event characteristic life eta: 1000 s
Hard probability p: 0.1
Life factor p^(-1/beta): 5.179
First-hard characteristic life eta_h: 5179 s
The same life: 1.439 h
Downward shift of Weibull line, |ln p|: 2.303
Time to 0.01 % failed, first event / first hard: 1.39 / 7.197 s
Time to 1 % failed, first event / first hard: 37.41 / 193.8 s
Mean soft events before first hard: 9
Simulated devices: 200000
Simulated soft events before first hard: 8.992
Fitted slope, first event: 1.401
Fitted slope, first hard: 1.398
Fitted life, first event: 999.3 s
Fitted life, first hard: 5177 s
Time at which soft spots are counted: 2000 s
Soft spots on survivors, formula: 2.375
Soft spots on survivors, simulated: 2.38
One event only: simulated final hard fraction: 0.1002
Reset oxide: simulated mean-life ratio: 10
Reset oxide: fitted slope: 1.053
Drift power d of hard probability: 0.2
Drift: slope: 1.6
Drift: characteristic life: 5630 s
Number of cells of 1 nm2: 1e+08
Finite-cell addition to -ln S at eta_h: 5e-09
Voltage power n of life: 40
Series resistance: 100 ohm
Current per soft spot: 10 uA
Voltage drop per soft spot: 1 mV
Soft-spot drop: mean-life gain, first order: 7.792 %
Soft-spot drop: mean-life gain, simulated: 8.702 %
Soft-spot drop: fitted slope: 1.288
Soft-spot drop: fitted characteristic life: 5554 s
Growth delay 1e+04 s: life 3090 s, local slope 1.870
Growth delay 1e+05 s: life 4627 s, local slope 1.544
Growth delay 1e+06 s: life 5110 s, local slope 1.419
Survival at eta_h, delay 1e5 s, formula: 0.3038
Survival at eta_h, delay 1e5 s, simulated: 0.3019
Thickness spread between devices: 0.02 nm
Thickness change per decade of life: 0.2 nm
Thickness spread: sigma of ln life: 0.2303
Thickness spread: apparent slope from log variance: 1.358
Thickness spread: simulated median ratio: 5.171
Tunnelling current density: 30 A/cm2
Tunnelling: constant voltage drop: 3 mV
Tunnelling: common life gain: 3.705 %
Activation energy of life: 0.6 eV
Life loss for 1 K warmer oxide: 4.29 %
tests ok
```
